**Energy of a low-angle tilt boundary from screened dislocation fields**

The program tests $\gamma=E_0\theta(A-\ln\theta)$, with $E_0=Gb/[4\pi(1-\nu)]$ and $A=1-(1-2\nu)/[4(1-\nu)]+\ln(\alpha/2\pi)$. Here $\gamma$ is the energy per area, $\theta$ the tilt angle in radians, $G$ the shear modulus, $\nu$ Poisson's ratio, $b$ the Burgers vector length and $\alpha$ the core parameter. Symbolic algebra asserts the stress, equilibrium and rotation of one edge dislocation, and explicit sums over many dislocations assert the tilt angle and the screened wall stress. Two-dimensional integration of the strain-energy density asserts the boundary energy from 1 to 5 degrees, its additive constant and its logarithmic slope. For a silicon boundary at 2 degrees with the chosen value $\alpha=4$, the output gives 0.347 J/m², or about 2.2 eV/nm². Varying $\alpha$ from 2 to 8 moves this energy from 0.282 to 0.411 J/m². Elastic anisotropy lowers the logarithmic prefactor by 6.5 %, and a rough estimate of softening over 1000 K lowers it by 7 %.

## Verification by program

```python
# Result under test: energy per area of a low-angle symmetric tilt boundary,
#   gamma = E0*theta*(A - ln(theta)),  E0 = G*b/(4*pi*(1-nu)),
#   A = 1 - c + ln(alpha/(2*pi)),      c = (1-2*nu)/(4*(1-nu)).
# G: shear modulus, nu: Poisson ratio, b: Burgers vector (along x),
# D: dislocation spacing (along y), theta = b/D: tilt angle in radians,
# alpha: core parameter; an isolated dislocation has, inside radius R,
# the energy per length G*b^2/(4*pi*(1-nu))*ln(alpha*R/b).
# K = G*b/(2*pi*(1-nu)) is the stress scale; energies per length are
# often measured in K*b/2. Lengths in tests are in units of D.
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.constants import elementary_charge

# ---------- rough typical silicon values and chosen core parameter ----------
lattice_nm = 0.543
C11, C12, C44 = 166.0, 64.0, 80.0          # GPa, rough
alpha = 4.0                               # chosen model value
softening_per_K = 7e-5                    # rough fractional modulus loss
temperature_rise = 1000.0                 # K
b = lattice_nm / np.sqrt(2)
G = (C11 - C12 + 3*C44) / 5               # Voigt average
bulk = (C11 + 2*C12) / 3
nu = (3*bulk - 2*G) / (2*(3*bulk + G))
K = G*b / (2*np.pi*(1-nu))                # GPa nm = J/m^2
E0 = K/2
c_core = (1-2*nu) / (4*(1-nu))
A = 1 - c_core + np.log(alpha/(2*np.pi))


def gamma_formula(theta, constant=A):
    return E0*theta*(constant - np.log(theta))


# ---------- single dislocation: displacement -> Hooke stress ----------
x, y, angle, n = sp.symbols('x y angle n', real=True)
r2 = x**2 + y**2
ux = (angle + x*y/(2*(1-n)*r2)) / (2*sp.pi)
uy = -((1-2*n)/(4*(1-n))*sp.log(r2)
       + (x**2-y**2)/(4*(1-n)*r2)) / (2*sp.pi)
u_x = ux.subs(angle, sp.atan(y/x))
exx, eyy = sp.diff(u_x, x), sp.diff(uy, y)
exy = (sp.diff(u_x, y) + sp.diff(uy, x))/2
lame = 2*n/(1-2*n)                        # in units of G
scale = 2*sp.pi*(1-n)                     # converts G*b units to K units
hooke = [scale*(lame*(exx+eyy)+2*exx),
         scale*(lame*(exx+eyy)+2*eyy), scale*2*exy]
single = [-y*(3*x**2+y**2)/r2**2, y*(x**2-y**2)/r2**2,
          x*(x**2-y**2)/r2**2]
for from_hooke, closed in zip(hooke, single):
    assert sp.simplify(from_hooke - closed) == 0
assert sp.simplify(sp.diff(single[0], x) + sp.diff(single[2], y)) == 0
assert sp.simplify(sp.diff(single[2], x) + sp.diff(single[1], y)) == 0
rotation_single = (sp.diff(uy, x) - sp.diff(u_x, y))/2
assert sp.simplify(rotation_single + x/(2*sp.pi*r2)) == 0
displacement = sp.lambdify((x, y, angle, n), [ux, uy], 'numpy')
single_stress = sp.lambdify((x, y), single, 'numpy')


# ---------- far-field rotation by explicit sum of displacements ----------
def wall_displacement(px, py):
    yy = py - np.arange(-20000, 20001)
    parts = displacement(px, yy, np.arctan(yy/px), nu)
    return np.array([np.sum(parts[0]), np.sum(parts[1])])


def wall_rotation(px, py, h=1e-3):
    dx = (wall_displacement(px+h, py)-wall_displacement(px-h, py))/(2*h)
    dy = (wall_displacement(px, py+h)-wall_displacement(px, py-h))/(2*h)
    return (dx[1] - dy[0])/2


rotation_jump = wall_rotation(-1.5, 0.2) - wall_rotation(1.5, 0.2)
assert abs(rotation_jump - 1) < 3e-4      # finite sum and residual decay


# ---------- screened wall stress in units K/D ----------
def wall_stress(px, py):
    X, Y = 2*np.pi*px, 2*np.pi*py
    den = np.cosh(X) - np.cos(Y)
    S = np.pi*np.sin(Y)/den
    dS = -2*np.pi**2*np.sin(Y)*np.sinh(X)/den**2
    shear = 2*np.pi**2*px*(np.cosh(X)*np.cos(Y)-1)/den**2
    return -(S-px*dS), -(S+px*dS), shear


images = np.arange(-200000, 200001)
for px, py in ((0.13, 0.21), (0.7, 0.0), (-0.4, 0.37), (1.0, 0.1)):
    direct = [np.sum(s) for s in single_stress(px, py-images)]
    assert np.allclose(direct, wall_stress(px, py), rtol=0, atol=5e-5)


# ---------- energy from strain-energy density, in units K*b/2 ----------
nodes, weights = np.polynomial.legendre.leggauss(90)


def density(px, py):
    sx, sy, sxy = wall_stress(px, py)
    return (sx**2+sy**2-nu*(sx+sy)**2+2*sxy**2)/(4*np.pi*(1-nu))


def strain_energy(core_radius):
    phi = (nodes+1)*np.pi/4
    wphi = weights*np.pi/4
    low, high = np.log(core_radius), np.log(0.5)
    r = np.exp(low+(nodes+1)*(high-low)/2)
    wr = weights*(high-low)/2
    R, P = np.meshgrid(r, phi, indexing='ij')
    inner = np.sum(wr[:, None]*wphi*R**2*density(R*np.cos(P), R*np.sin(P)))
    start = 0.5*np.cos(phi)
    length = 5 - start
    px = start + (nodes[:, None]+1)*length/2
    py = 0.5*np.sin(phi)[None, :] + 0*px
    outer = np.sum(weights[:, None]*length/2*wphi*start*density(px, py))
    return 4*(inner+outer)


def cut_work(core_radius):
    def shear(px):
        return wall_stress(px, 0.0)[2]
    return (quad(shear, core_radius, 0.5, epsabs=1e-11, limit=200)[0]
            + quad(shear, 0.5, 7, epsabs=1e-11, limit=200)[0])


def core_surface_integrand(phi, radius=0.01):
    co, si = np.cos(phi), np.sin(phi)
    sx, sy, sxy = single_stress(radius*co, radius*si)
    ux_, uy_ = displacement(radius*co, radius*si, phi, nu)
    return -radius*((sx*co+sxy*si)*ux_ + (sxy*co+sy*si)*uy_)


core_work = quad(core_surface_integrand, 0, 2*np.pi, epsabs=1e-11)[0]
assert abs(core_work + c_core) < 1e-8
for radius in (0.02, 0.01, 0.003):
    eta = np.pi*radius
    work = cut_work(radius)
    assert abs(work-(eta/np.tanh(eta)-np.log(2*np.sinh(eta)))) < 1e-7
    limit = 1 - np.log(2*np.pi*radius)
    assert abs(work-limit) < 3*radius**2
    # neighbour fields at the core enter at second order in radius/D
    assert abs(strain_energy(radius)-(work+core_work)) < 6*radius**2 + 1e-6

# ---------- complete boundary law against integrated energy ----------
degrees = np.array([1.0, 2.0, 3.0, 5.0])
angles = np.radians(degrees)


def gamma_numeric(theta):
    return E0*theta*strain_energy(theta/alpha)


numeric = np.array([gamma_numeric(t) for t in angles])
for t, value in zip(angles, numeric):
    assert abs(value-gamma_formula(t))/(E0*t) < 6*(t/alpha)**2 + 1e-6
small = np.radians([0.25, 0.5, 1.0, 2.0])
slope = np.polyfit(np.log(small),
                   [gamma_numeric(t)/t for t in small], 1)[0]
assert abs(slope/(-E0)-1) < 1e-3
theta = np.radians(2.0)
D = b/theta
gamma = gamma_formula(theta)
merge_numeric = 2*numeric[0] - numeric[1]
merge_formula = 2*E0*angles[0]*np.log(2)
assert merge_numeric > 0
assert abs(merge_numeric/merge_formula-1) < 1e-3
theta_max = np.exp(A-1)
trial = np.linspace(0.01, 1.5, 20001)
assert abs(trial[np.argmax(gamma_formula(trial))]-theta_max) < 2e-4


# ---------- anisotropic prefactor from the angular integral ----------
def stiffness(c11, c12, c44):
    d = np.eye(3)
    C = (c12*np.einsum('ij,kl->ijkl', d, d)
         + c44*(np.einsum('ik,jl->ijkl', d, d)
                + np.einsum('il,jk->ijkl', d, d)))
    for i in range(3):
        C[i, i, i, i] += c11-c12-2*c44
    return C


def edge_modulus(C):
    e1 = np.array([1., 1., 0.])/np.sqrt(2)
    e2 = np.array([-1., 1., 0.])/np.sqrt(2)
    total = np.zeros((3, 3))
    count = 720
    for phi in np.arange(count)*np.pi/count:
        m = np.cos(phi)*e1+np.sin(phi)*e2
        q = -np.sin(phi)*e1+np.cos(phi)*e2

        def contract(p, s):
            return np.einsum('i,ijkl,l->jk', p, C, s)
        total += contract(m, m)-contract(m, q)@np.linalg.solve(
            contract(q, q), contract(q, m))
    return e1@(total/count)@e1


iso_modulus = G/(1-nu)
iso_lame = 2*G*nu/(1-2*nu)
assert abs(edge_modulus(stiffness(iso_lame+2*G, iso_lame, G))
           / iso_modulus-1) < 1e-9
aniso_modulus = edge_modulus(stiffness(C11, C12, C44))
R11, R12, R66 = (C11+C12)/2+C44, (C11+C12)/2-C44, (C11-C12)/2
closed_modulus = (R11+R12)*np.sqrt(
    R66*(R11-R12)/(R11*(R11+R12+2*R66)))
assert abs(aniso_modulus/closed_modulus-1) < 1e-8

# ---------- other neglected effects at two degrees ----------
bracket = A-np.log(theta)
overlap = (strain_energy(theta)
           - (1-c_core-np.log(2*np.pi*theta)))/bracket
shift = theta/2                           # b/2 in units of D
odd = np.arange(1, 200002, 2)
uneven_sum = -np.sum(np.log1p(-(shift/odd)**2))
assert abs(uneven_sum/(-np.log(np.cos(np.pi*shift/2)))-1) < 1e-4
uneven = uneven_sum/bracket
gamma_low = gamma_formula(theta, A+np.log(2/alpha))
gamma_high = gamma_formula(theta, A+np.log(8/alpha))
spacing_error = (b/(2*np.sin(theta/2)))/D-1
stress_single = 1000*K/D
stress_wall = stress_single*wall_stress(1.0, 0.0)[2]
to_eV_nm2 = 1e-18/elementary_charge

print(f"Lattice constant, rough: {lattice_nm:.3f} nm")
print(f"C11, C12, C44, rough: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"Voigt shear modulus G: {G:.2f} GPa")
print(f"Voigt Poisson ratio nu: {nu:.4f}")
print(f"Burgers vector b: {b:.4f} nm")
print(f"Core parameter alpha, chosen: {alpha:.1f}")
print(f"Equivalent core radius b/alpha: {b/alpha:.4f} nm")
print(f"Stress scale K: {K:.4f} J/m^2")
print(f"Energy prefactor E0: {E0:.4f} J/m^2")
print(f"Core-surface constant c: {c_core:.4f}")
print(f"Core-surface work / (K b/2), integrated: {core_work:.4f}")
print(f"Constant A: {A:.4f}")
print(f"Rotation jump / (b/D), summed: {rotation_jump:.5f}")
print(f"Tilt angle of example: {theta:.5f} rad")
print(f"Minus ln(theta): {-np.log(theta):.4f}")
print(f"Bracket A - ln(theta): {bracket:.4f}")
print(f"Dislocation spacing D: {D:.3f} nm")
print(f"Spacing ratio D/b: {D/b:.2f}")
print(f"Exact-spacing correction: {100*spacing_error:.5f} %")
print(f"Isotropic screening length D/(2 pi): {D/(2*np.pi):.3f} nm")
print(f"Isotropic single-dislocation shear at x=D, y=0: {stress_single:.1f} MPa")
print(f"Isotropic wall shear at x=D, y=0: {stress_wall:.1f} MPa")
print(f"Isotropic wall/single shear ratio: {stress_wall/stress_single:.4f}")
print(f"Energy per dislocation length: {gamma*D*to_eV_nm2:.2f} eV/nm")
print(f"Boundary energy at 2 deg: {gamma:.4f} J/m^2")
print(f"Boundary energy at 2 deg: {gamma*to_eV_nm2:.3f} eV/nm^2")
for deg, t, value in zip(degrees, angles, numeric):
    print(f"{deg:.0f} deg: formula {gamma_formula(t):.5f}, "
          f"integrated {value:.5f} J/m^2")
print(f"Fitted slope of gamma/theta vs ln(theta): {slope:.4f} J/m^2")
print(f"Energy gain, two 1 deg walls merging: {merge_formula:.4f} J/m^2")
print(f"Formal maximum angle: {np.degrees(theta_max):.1f} deg")
print(f"D/b at formal maximum: {1/theta_max:.2f}")
print(f"Energy at 2 deg for alpha=2: {gamma_low:.4f} J/m^2")
print(f"Energy at 2 deg for alpha=8: {gamma_high:.4f} J/m^2")
print(f"Isotropic edge modulus: {iso_modulus:.2f} GPa")
print(f"Anisotropic edge modulus: {aniso_modulus:.2f} GPa")
print("Anisotropic prefactor change: "
      f"{100*(aniso_modulus/iso_modulus-1):.2f} %")
print(f"Overlap correction, core radius b: {100*overlap:.3f} %")
print(f"Alternating-spacing correction: {100*uneven:.4f} %")
print(f"Softening coefficient, rough: {softening_per_K:.1e} 1/K")
print(f"Temperature rise considered: {temperature_rise:.0f} K")
print("Thermal prefactor loss, rough: "
      f"{100*softening_per_K*temperature_rise:.1f} %")
print("finished without a failed check")
```

It prints:

```
Lattice constant, rough: 0.543 nm
C11, C12, C44, rough: 166, 64, 80 GPa
Voigt shear modulus G: 68.40 GPa
Voigt Poisson ratio nu: 0.2169
Burgers vector b: 0.3840 nm
Core parameter alpha, chosen: 4.0
Equivalent core radius b/alpha: 0.0960 nm
Stress scale K: 5.3375 J/m^2
Energy prefactor E0: 2.6687 J/m^2
Core-surface constant c: 0.1808
Core-surface work / (K b/2), integrated: -0.1808
Constant A: 0.3677
Rotation jump / (b/D), summed: 1.00000
Tilt angle of example: 0.03491 rad
Minus ln(theta): 3.3551
Bracket A - ln(theta): 3.7227
Dislocation spacing D: 11.000 nm
Spacing ratio D/b: 28.65
Exact-spacing correction: 0.00508 %
Isotropic screening length D/(2 pi): 1.751 nm
Isotropic single-dislocation shear at x=D, y=0: 485.2 MPa
Isotropic wall shear at x=D, y=0: 35.9 MPa
Isotropic wall/single shear ratio: 0.0740
Energy per dislocation length: 23.81 eV/nm
Boundary energy at 2 deg: 0.3468 J/m^2
Boundary energy at 2 deg: 2.165 eV/nm^2
1 deg: formula 0.20568, integrated 0.20569 J/m^2
2 deg: formula 0.34680, integrated 0.34681 J/m^2
3 deg: formula 0.46354, integrated 0.46359 J/m^2
5 deg: formula 0.65360, integrated 0.65385 J/m^2
Fitted slope of gamma/theta vs ln(theta): -2.6685 J/m^2
Energy gain, two 1 deg walls merging: 0.0646 J/m^2
Formal maximum angle: 30.4 deg
D/b at formal maximum: 1.88
Energy at 2 deg for alpha=2: 0.2822 J/m^2
Energy at 2 deg for alpha=8: 0.4114 J/m^2
Isotropic edge modulus: 87.34 GPa
Anisotropic edge modulus: 81.66 GPa
Anisotropic prefactor change: -6.51 %
Overlap correction, core radius b: 0.073 %
Alternating-spacing correction: 0.0101 %
Softening coefficient, rough: 7.0e-05 1/K
Temperature rise considered: 1000 K
Thermal prefactor loss, rough: 7.0 %
finished without a failed check
```
